# Appendix: How the Henry constant and the first virial correction respond to a changed condition

Nitrogen at 273 K is adsorbed at low coverage on a model graphene channel, a single flat carbon sheet on a support. Conditions are then changed, one at a time except in Change 5: the temperature, the depth or the length scale of the surface potential, the number of sheets, the lateral attraction and the coverage. In which direction, and by how much, do the Henry constant, the heat of adsorption and the pressure needed for a given coverage respond?

## Premises and conventions

The gas is ideal and classical, and each molecule is treated as a structureless particle. The sheet is rigid, smooth and centred on the plane $z=0$, which is also the Gibbs dividing surface. Gas occupies the side $z>0$. The support excludes gas from the other side and contributes no attraction.

The coverage $\Gamma$ is the surface excess, in molecules per area. Energies are per molecule, $U(z)$ is the molecule–surface potential and $u(r)$ is the lateral pair potential at in-plane distance $r$. Both potentials vanish at large separation and do not depend on temperature.

The isosteric heat is counted positive when adsorption releases heat:

$$q_{st}=kT^2\left(\frac{\partial\ln P}{\partial T}\right)_\Gamma .$$

## The Henry constant

At vanishing coverage the molecules do not interact with each other. Their density is then $n(z)=(P/kT)\,e^{-U(z)/kT}$, while the bulk density is $P/kT$. Integrating the difference gives

$$K_H=\lim_{P\to0}\frac{\Gamma}{P}=\frac1{kT}\int_0^\infty\left[e^{-U(z)/kT}-1\right]dz .$$

In this limit $P=\Gamma/K_H$, so $q_{st}=-kT^2\,d\ln K_H/dT$. The factor $1/kT$ and the integral both depend on temperature, and differentiation gives

$$q_0=kT-\langle U\rangle,\qquad
\langle U\rangle=\frac{\int_0^\infty U e^{-U/kT}dz}{\int_0^\infty\left[e^{-U/kT}-1\right]dz}.$$

The denominator is the excess integral, because $\Gamma$ counts excess molecules.

## The virial correction

At small but finite coverage the excess is treated as a two-dimensional gas with spreading pressure $\varphi=kT(\Gamma+B\Gamma^2)$, truncated after the second virial coefficient

$$B=-\frac12\int_0^\infty\left[e^{-u(r)/kT}-1\right]2\pi r\,dr .$$

At constant temperature the Gibbs adsorption equation reads $d\varphi=\Gamma\,d\mu$, and the ideal gas has $d\mu=kT\,d\ln P$. Hence

$$d\ln P=\left(\frac1\Gamma+2B\right)d\Gamma,$$

and integration from the Henry limit yields

$$\ln\frac P\Gamma=-\ln K_H+2B\Gamma .$$

A positive $B$ raises the pressure above the Henry value $\Gamma/K_H$; a negative $B$ lowers it.

## The surface potential and its response exponent

The sheet is given the 10–4 potential

$$U=\varepsilon v(x),\qquad v(x)=\frac23x^{-10}-\frac53x^{-4},\qquad x=\frac z{z_0}.$$

Its minimum is $-\varepsilon$ at $z=z_0$. The assumed parameters are $\varepsilon=$ 90 meV and $z_0=$ 0.35 nm.

With $t=\varepsilon/kT$, the Henry constant becomes

$$K_H=\frac{z_0}{kT}J(t),\qquad J(t)=\int_0^\infty\left[e^{-tv(x)}-1\right]dx .$$

Expanding the attractive exponential and integrating term by term gives

$$J(t)=\frac1{10}\sum_{n=0}^{\infty}\frac{\Gamma_E\!\left(\frac{4n-1}{10}\right)}{n!}\left(\frac53\right)^n\left(\frac23\right)^{(1-4n)/10}t^{(6n+1)/10},$$

where $\Gamma_E$ is Euler's gamma function. The term $n=0$ contains the integral of the repulsive factor minus one.

The estimates in Changes 1, 2 and 5 use one dimensionless number,

$$m=\frac{tJ'(t)}{J(t)}=-\frac{\langle U\rangle}{kT}=\frac{q_0}{kT}-1 .$$

It is the logarithmic derivative of $K_H$ with respect to $\varepsilon$ at fixed temperature.

A lower bound on $m$ follows without numerical work. Since $J''=\int_0^\infty v^2e^{-tv}dx>0$, the function $J$ is convex, and the series gives $J(0)=0$. A tangent to a convex curve lies below it, so $J(t)-tJ'(t)<0$. Whenever $J>0$, this means $m>1$ and $q_0>2kT$.

At 273 K the model has $t=$ 3.83, $J=$ 10.9 and $m=$ 3.49. Its Henry constant is 1.01 × 10¹² m⁻² Pa⁻¹, and its zero-coverage heat is 106 meV.

## Change 1: the gas and channel are warmed

**Question.** The temperature rises from 273 K to 303 K. What happens to $K_H$?

**Reasoning.** The heat is positive, so $K_H$ falls. From its definition, $q_0=k\,d\ln K_H/d(1/T)$. Holding the heat at its initial value gives the estimate

$$\frac{K_H(T_2)}{K_H(T_1)}\approx\exp\left[\frac{q_0}{k}\left(\frac1{T_2}-\frac1{T_1}\right)\right].$$

This predicts a factor of 0.641.

**Calculation.** Evaluating $J$ at both temperatures gives a factor of 0.635. The zero-coverage heat changes from 106 meV to 111 meV. The larger heat at the upper temperature goes with a fall in $K_H$ that is greater than the estimate.

## Change 2: the surface well is deepened

**Question.** At 273 K the depth $\varepsilon$ is multiplied by 1.1, with the shape and $z_0$ unchanged. Does $K_H$ rise in the same proportion?

**Reasoning.** It rises more than proportionally for a small change, because $m>1$. With $m$ held at its initial value, the predicted factor is the depth ratio raised to the power $m$, which is 1.39.

**Calculation.** The ratio $J(t_B)/J(t)$, with $t_B$ equal to 1.1 times $t$, is 1.41. It exceeds the estimate, and the exponent at the deeper well has risen to 3.78. The zero-coverage heat becomes 112 meV.

Cooling by the same factor would produce the same new value of $t$. It would also multiply $1/kT$ by 1.1, so $K_H$ would grow by a factor of 1.55. Deepening the well and cooling the system are therefore different changes even when they give the same $\varepsilon/kT$.

## Change 3: the surface potential is stretched

**Question.** The length $z_0$ is multiplied by 1.1, while the depth and temperature stay fixed. Does the heat respond as it did to a deeper well?

**Reasoning.** It does not. In the scaled coordinate $x$ the potential is unchanged, and so are $J$, $m$ and $q_0$. The volume per area in which the excess collects grows in proportion to $z_0$.

**Calculation.** The Henry constant is multiplied by 1.1, and the heat remains 106 meV. The proportionality relies on the dividing plane staying at the centre of the sheet, from which the potential is scaled.

Changes 2 and 3 apply the same numerical factor to two parameters. The depth enters the exponential, whereas the length enters as a prefactor. A measured change in $K_H$ alone would not distinguish them in this model; the accompanying change in heat would.

## Change 4: a second sheet is added

**Question.** An identical sheet is inserted below the first at an assumed spacing $d=$ 0.34 nm. Does the buried sheet matter to molecules above the channel?

**Reasoning.** The added energy is $\delta U=\varepsilon v(x+\delta)$, with $\delta=d/z_0=$ 0.971. The function $v$ is negative for arguments above $(2/5)^{1/6}$, and $\delta$ exceeds this value. The second sheet therefore lowers the energy of a molecule at every position $z>0$, and $K_H$ must rise.

At the old minimum the energy is lowered by 9.86 meV. Applying the corresponding Boltzmann factor to the whole integral gives an estimated increase by a factor of 1.52.

A lower bound follows from $e^y\ge1+y$:

$$\frac{K_H^{(2)}}{K_H^{(1)}}\ge1-\frac{\langle\delta U\rangle}{kT},\qquad
\langle\delta U\rangle=\frac{\int_0^\infty\delta U e^{-U/kT}dz}{\int_0^\infty\left[e^{-U/kT}-1\right]dz}.$$

For the assumed parameters the bound is 1.41.

**Calculation.** The excess integral for the summed potential $U+\delta U$ gives a factor of 1.50. The zero-coverage heat, with $U+\delta U$ in place of $U$, rises to 113 meV. The buried sheet thus changes both the amount adsorbed and the heat, although the gas cannot touch it.

## Change 5: a deeper well compensates for warming

**Question.** At 303 K, how deep must the surface well be to restore the Henry constant found at 273 K?

**Reasoning.** Raising $\varepsilon$ in proportion to $T$ restores $t$ and therefore $J$. It does not restore $K_H$, because the prefactor $1/kT$ has fallen. The new reduced depth $t_c$ has to satisfy

$$J(t_c)=\frac{T_2}{T_1}J(t).$$

Since $J$ rises with $t$ here, the depth must increase by more than the temperature ratio, 1.11. With $m$ held constant, $t_c/t\approx(T_2/T_1)^{1/m}$, and the required depth ratio is

$$\frac{\varepsilon_c}{\varepsilon}\approx\left(\frac{T_2}{T_1}\right)^{1+1/m}.$$

The estimate is 1.144.

**Calculation.** Solving the equation for $t_c$ gives a depth ratio of 1.143, or a well 103 meV deep. The Henry constant has then returned to its initial value. The heat has not: it is 119 meV, compared with 106 meV initially.

## Change 6: the lateral attraction is doubled

The molecules now interact through a square well. The potential $u$ is infinite for $r<\sigma$, equals $-w$ for $\sigma<r<\lambda\sigma$, and is zero beyond. The assumed values are $\sigma=$ 0.33 nm, $\lambda=$ 1.5 and $w=$ 8 meV. Integration gives

$$B=\frac{\pi\sigma^2}{2}\left[1-(\lambda^2-1)\left(e^{w/kT}-1\right)\right].$$

**Question.** At 273 K and a coverage of 0.2 nm⁻², $w$ is increased to 16 meV. Does the Henry constant rise because the molecules attract each other more strongly?

**Reasoning.** It stays fixed, since it describes one molecule and the surface. The response appears in $B$, which falls as $w$ increases. The two contributions to $B$ cancel at

$$w_0=kT\ln\frac{\lambda^2}{\lambda^2-1},$$

which is 13.8 meV at this temperature. The initial $w$ lies below this value and the new one above it. The correction to the Henry pressure must therefore change from positive to negative.

**Calculation.** The coefficient changes from 0.0845 nm² to −0.0372 nm². The factor $e^{2B\Gamma}$ multiplying the Henry pressure changes from 1.03 to 0.985. The pressure needed for the stated coverage falls from 2.05 × 10⁵ Pa to 1.95 × 10⁵ Pa.

The heat responds too. Inserting $B(T)$ in the definition of $q_{st}$ yields

$$q_{st}=q_0+2\Gamma kT^2\frac{dB}{dT}
=q_0+\Gamma\pi\sigma^2(\lambda^2-1)\,w\,e^{w/kT}.$$

The added term is positive for an attractive well. It grows from 0.961 meV to 2.70 meV when $w$ is doubled. Thus the heat rises with coverage even for the initial well, for which $B$ is positive. The sign of $B$ governs the pressure correction, while the sign of $dB/dT$ governs the heat correction.

## Change 7: the coverage is doubled

**Question.** With the initial lateral well restored, the coverage is raised from 0.2 nm⁻² to 0.4 nm⁻². Is twice the pressure sufficient?

**Reasoning.** It is insufficient, because $B>0$. The virial equation gives

$$\frac{P(2\Gamma)}{P(\Gamma)}=2e^{2B\Gamma}.$$

The Henry constant does not change. The lateral contribution to the heat is linear in coverage and therefore doubles.

**Calculation.** The pressure ratio is 2.07, and the pressure reaches 4.23 × 10⁵ Pa. The lateral contribution to the heat becomes 1.92 meV.

## Comparison of the responses

The table collects the model results. Pressures refer to a coverage of 0.2 nm⁻², except in the last row, where the coverage is doubled. Each pressure includes the second virial coefficient at the temperature of its row. The lateral potential is taken to be unaffected by changes in the surface potential.

| Condition | $K_H$ relative to start | $q_0$ (meV) | $P$ (Pa) |
|---|---:|---:|---:|
| Initial state | 1 | 106 | 2.05 × 10⁵ |
| Warmed | 0.635 | 111 | 3.24 × 10⁵ |
| Deeper surface well | 1.41 | 112 | 1.45 × 10⁵ |
| Stretched surface potential | 1.1 | 106 | 1.86 × 10⁵ |
| Second sheet | 1.50 | 113 | 1.36 × 10⁵ |
| Warmed, with compensating well | 1 | 119 | 2.05 × 10⁵ |
| Doubled lateral attraction | 1 | 106 | 1.95 × 10⁵ |
| Doubled coverage | 1 | 106 | 4.23 × 10⁵ |

The compensated state has the initial Henry constant but needs a slightly different pressure, because $B$ depends on temperature. Since $dB/dT>0$ for the square well, its pressure is higher than the initial one.

The responses divide into two groups. Temperature and the surface potential act on $K_H$, with $q_0/kT$ setting the logarithmic response to temperature and $q_0/kT-1$ that to well depth. Lateral attraction and coverage leave $K_H$ unchanged; the first changes the pressure through $2B\Gamma$, the second through both the factor $\Gamma$ and $2B\Gamma$.